**Counterpoise correction for HF on a Li2F2 cluster**

The program computes $E_{\rm ads}^{\rm CP}=E_{\rm ads}^{\rm raw}+\delta_A+\delta_B$, where A is the cluster and B is the HF molecule. Each $\delta_X$ is the energy of fragment X in its own basis minus its energy in the basis of the whole complex, both at the complex geometry. The program asserts that neither $\delta_X$ is negative within numerical tolerance and that both deformation energies are positive. A separate self-consistent calculation, with the nuclear attraction built from the HF nuclei alone, must reproduce the ghost-atom energy of HF to within $10^{-7}$ hartree. The quadratic orbital-rotation formula must agree with the full $\delta_B$ within 20%; the output shows a difference of 1.1%. Further assertions require the total correction to vanish at large separation and to be smaller when diffuse shells are added. In RHF/6-31G the adsorption energy changes from −35.9 to −20.4 kJ/mol. This is a result for a constrained four-ion model, not a prediction for a LiF surface.

## Verification by program

```python
"""Counterpoise correction for HF on a Li2F2 cut of a LiF(001) plane.

Result under test:
    E_ads(CP) = E_ads(raw) + delta_A + delta_B
    delta_X = E_X(own basis) - E_X(complex basis), both at complex geometry
A is the cluster, B the HF molecule. Ghost centres have basis functions
but no nuclear charge and no electrons. Energies are restricted Hartree-Fock.
For small orbital changes, delta_X is approximately 2 f^T M^-1 f, where f is
the occupied-virtual Fock coupling and M one quarter of the real
orbital-rotation Hessian.
Geometry = (height of adsorbate F, HF bond length, outward shift of Li), bohr.
"""
import os
for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[variable] = "1"

import numpy as np
from scipy import constants
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar
from pyscf import ao2mo, gto, lib, scf

lib.num_threads(1)
BOHR_ANGSTROM = constants.physical_constants["Bohr radius"][0] * 1e10
HARTREE_KJMOL = (constants.physical_constants["Hartree energy"][0]
                 * constants.N_A / 1000)
SPACING_ANGSTROM = 2.0
SPACING = SPACING_ANGSTROM / BOHR_ANGSTROM
CLUSTER, ADSORBATE, COMPLEX = range(4), range(4, 6), range(6)
bond, shift = 1.78, 0.10


def sites(geometry):
    height, bond_length, li_shift = geometry
    return [("Li", (0, 0, li_shift)), ("F", (SPACING, 0, 0)),
            ("F", (0, SPACING, 0)), ("Li", (SPACING, SPACING, 0)),
            ("F", (0, 0, height)), ("H", (0, 0, height + bond_length))]


def diffuse_basis(element):
    """6-31G plus one wider shell for each angular momentum present."""
    shells = list(gto.basis.load("6-31g", element))
    for momentum in sorted({shell[0] for shell in shells}):
        smallest = min(primitive[0] for shell in shells
                       if shell[0] == momentum for primitive in shell[1:])
        shells.append([momentum, [smallest / 3, 1.0]])
    return shells


def solve(geometry, real_atoms, ghosts=False, diffuse=False):
    atoms, basis = [], {}
    for index, (symbol, position) in enumerate(sites(geometry)):
        if index not in real_atoms and not ghosts:
            continue
        name = symbol if index in real_atoms else "ghost-" + symbol
        atoms.append((name, position))
        if diffuse:
            basis[name] = diffuse_basis(symbol)
    molecule = gto.M(atom=atoms, unit="Bohr", verbose=0,
                     basis=basis if diffuse else "6-31g")
    field = scf.RHF(molecule)
    field.conv_tol = 1e-10
    field.kernel()
    assert field.converged
    return field


# Estimate the best height from a parabola through three complex energies.
trial_heights = np.array([3.3, 3.8, 4.3])
trial_energies = np.array([solve((z, bond, shift), COMPLEX).e_tot
                           for z in trial_heights])
curve = np.polyfit(trial_heights - 3.8, trial_energies - trial_energies[1], 2)
height = 3.8 - curve[1] / (2 * curve[0])
assert curve[0] > 0 and trial_heights[0] < height < trial_heights[-1]
geometry = np.array([height, bond, shift])

# Separate fragments: relaxed HF bond and flat cluster.
free_search = minimize_scalar(
    lambda length: solve((height, length, 0), ADSORBATE).e_tot,
    bounds=(1.6, 1.9), method="bounded", options={"xatol": 1e-4})
free_bond, free_adsorbate = free_search.x, free_search.fun
free_cluster = solve((height, bond, 0), CLUSTER).e_tot


def fragment_set(diffuse=False):
    complex_field = solve(geometry, COMPLEX, diffuse=diffuse)
    own = [solve(geometry, part, diffuse=diffuse)
           for part in (CLUSTER, ADSORBATE)]
    shared = [solve(geometry, part, True, diffuse)
              for part in (CLUSTER, ADSORBATE)]
    for field in shared:
        assert field.mol.nao == complex_field.mol.nao
    deltas = np.array([x.e_tot - y.e_tot for x, y in zip(own, shared)])
    assert np.all(deltas > -1e-8)
    raw = complex_field.e_tot - sum(x.e_tot for x in own)
    corrected = complex_field.e_tot - sum(x.e_tot for x in shared)
    return complex_field, own, shared, deltas, raw, corrected


complex_field, own, shared, deltas, raw_int, cp_int = fragment_set()
deform_cluster = own[0].e_tot - free_cluster
deform_adsorbate = own[1].e_tot - free_adsorbate
assert deform_cluster > 0 and deform_adsorbate > 0
raw_ads = complex_field.e_tot - free_cluster - free_adsorbate
cp_ads = raw_ads + deltas.sum()
assert abs(cp_ads - cp_int - deform_cluster - deform_adsorbate) < 1e-8

# Independent HF-molecule calculation in the complex basis, without ghosts:
# the nuclear attraction is assembled only from the adsorbate nuclei.
molecule = complex_field.mol
overlap = molecule.intor("int1e_ovlp")
core = molecule.intor("int1e_kin")
for atom in ADSORBATE:
    with molecule.with_rinv_origin(molecule.atom_coord(atom)):
        core -= molecule.atom_charge(atom) * molecule.intor("int1e_rinv")
repulsion = molecule.atom_charge(4) * molecule.atom_charge(5) / bond
electron_integrals = molecule.intor("int2e", aosym="s8")


def fock_and_energy(density):
    coulomb, exchange = scf.hf.dot_eri_dm(electron_integrals, density, hermi=1)
    fock = core + coulomb - exchange / 2
    return fock, np.sum(density * (core + fock)) / 2 + repulsion


size, own_size = molecule.nao, own[1].mol.nao
occupied = own[1].mol.nelectron // 2
occupied_orbitals = np.zeros((size, occupied))
occupied_orbitals[-own_size:] = own[1].mo_coeff[:, :occupied]
density = 2 * occupied_orbitals @ occupied_orbitals.T
start_fock, embedded_energy = fock_and_energy(density)
assert abs(embedded_energy - own[1].e_tot) < 1e-7

fock, previous_energy = start_fock, embedded_energy
for iteration in range(150):
    orbitals = eigh(fock, overlap)[1][:, :occupied]
    density = 2 * orbitals @ orbitals.T
    fock, relaxed_energy = fock_and_energy(density)
    if abs(relaxed_energy - previous_energy) < 1e-11:
        break
    previous_energy = relaxed_energy
assert abs(relaxed_energy - shared[1].e_tot) < 1e-7

# Quadratic estimate of the lowering, from the embedded starting orbitals.
complement = np.eye(size) - occupied_orbitals @ occupied_orbitals.T @ overlap
weights, vectors = eigh(complement.T @ overlap @ complement)
keep = weights > 1e-7
assert keep.sum() == size - occupied
virtual_orbitals = complement @ vectors[:, keep] / np.sqrt(weights[keep])
all_orbitals = np.hstack([occupied_orbitals, virtual_orbitals])
fock_mo = all_orbitals.T @ start_fock @ all_orbitals
integrals_mo = ao2mo.kernel(electron_integrals, all_orbitals, compact=False)
integrals_mo = integrals_mo.reshape((size,) * 4)
o, v = slice(0, occupied), slice(occupied, size)
ovov, oovv = integrals_mo[o, v, o, v], integrals_mo[o, o, v, v]
virtual = size - occupied
hessian = (np.einsum("ij,ab->iajb", np.eye(occupied), fock_mo[v, v])
           - np.einsum("ij,ab->iajb", fock_mo[o, o], np.eye(virtual))
           + 4 * ovov - ovov.transpose(0, 3, 2, 1)
           - oovv.transpose(0, 2, 1, 3))
hessian = hessian.reshape(occupied * virtual, occupied * virtual)
coupling = fock_mo[o, v].ravel()
assert np.linalg.eigvalsh(hessian)[0] > 0
quadratic_delta = 2 * coupling @ np.linalg.solve(hessian, coupling)
# Omitted cubic and higher orbital-rotation terms set this tolerance.
assert abs(quadratic_delta / deltas[1] - 1) < 0.20

# Basis borrowing must disappear when the fragments are far apart.
raised = []
for rise in (2.0, 20.0):
    moved = geometry + np.array([rise, 0, 0])
    values = [field.e_tot - solve(moved, part, True).e_tot
              for field, part in zip(own, (CLUSTER, ADSORBATE))]
    raised.append((rise, sum(values)))
assert abs(raised[-1][1]) < 1e-6

# Adding these diffuse shells must lower the total correction here.
large = fragment_set(diffuse=True)
large_deltas, large_raw, large_cp = large[3:]
assert large_deltas.sum() < deltas.sum()


def show(label, value, unit="mEh", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


print("Model: HF on Li2F2, RHF/6-31G; upright HF, F down over Li")
show("Chosen Li-F spacing", SPACING_ANGSTROM, "angstrom", 2)
show("Height of adsorbate F, from parabola", height, "bohr")
show("Chosen outward shift of Li under HF", shift, "bohr")
show("Li to adsorbate F distance", height - shift, "bohr")
show("Chosen HF bond in complex", bond, "bohr", 4)
show("HF bond when free, optimised", free_bond, "bohr", 4)
print("Basis functions, cluster / HF / complex:",
      own[0].mol.nao, "/", own_size, "/", size)
show("Energy of complex", complex_field.e_tot, "Eh", 6)
show("Flat separate cluster, own basis", free_cluster, "Eh", 6)
show("Relaxed HF, own basis", free_adsorbate, "Eh", 6)
for name, own_field, shared_field in zip(("Cluster", "HF"), own, shared):
    show(name + " at complex geometry, own basis", own_field.e_tot, "Eh", 6)
    show(name + " at complex geometry, complex basis",
         shared_field.e_tot, "Eh", 6)
show("delta of cluster", 1000 * deltas[0])
show("delta of HF", 1000 * deltas[1])
show("delta total", 1000 * deltas.sum())
show("delta of HF, quadratic formula", 1000 * quadratic_delta)
show("Quadratic / full delta of HF", quadratic_delta / deltas[1], "(ratio)")
show("HF energy, embedded own density", embedded_energy, "Eh", 6)
show("HF energy, independent relaxation", relaxed_energy, "Eh", 6)
show("Deformation energy of cluster", 1000 * deform_cluster)
show("Deformation energy of HF", 1000 * deform_adsorbate)
show("Raw interaction energy", 1000 * raw_int)
show("CP interaction energy", 1000 * cp_int)
show("Raw adsorption energy", 1000 * raw_ads)
show("CP adsorption energy", 1000 * cp_ads)
show("Raw adsorption energy", raw_ads * HARTREE_KJMOL, "kJ/mol", 2)
show("CP adsorption energy", cp_ads * HARTREE_KJMOL, "kJ/mol", 2)
show("delta total", deltas.sum() * HARTREE_KJMOL, "kJ/mol", 2)
for rise, value in raised:
    show(f"delta total, HF raised by {rise:.1f} bohr", 1000 * value, "mEh", 5)
print("Same geometry, 6-31G plus diffuse shells (smallest exponent / 3)")
print("Diffuse basis, functions in complex:", large[0].mol.nao)
show("Diffuse basis, delta of cluster", 1000 * large_deltas[0])
show("Diffuse basis, delta of HF", 1000 * large_deltas[1])
show("Diffuse basis, delta total", 1000 * large_deltas.sum())
show("Diffuse basis, raw interaction energy", 1000 * large_raw)
show("Diffuse basis, CP interaction energy", 1000 * large_cp)
print("all good")
```

Output:

```
Model: HF on Li2F2, RHF/6-31G; upright HF, F down over Li
Chosen Li-F spacing: 2.00 angstrom
Height of adsorbate F, from parabola: 3.911 bohr
Chosen outward shift of Li under HF: 0.100 bohr
Li to adsorbate F distance: 3.811 bohr
Chosen HF bond in complex: 1.7800 bohr
HF bond when free, optimised: 1.7402 bohr
Basis functions, cluster / HF / complex: 36 / 11 / 47
Energy of complex: -313.921353 Eh
Flat separate cluster, own basis: -213.924267 Eh
Relaxed HF, own basis: -99.983426 Eh
Cluster at complex geometry, own basis: -213.924162 Eh
Cluster at complex geometry, complex basis: -213.925502 Eh
HF at complex geometry, own basis: -99.982958 Eh
HF at complex geometry, complex basis: -99.987524 Eh
delta of cluster: 1.340 mEh
delta of HF: 4.567 mEh
delta total: 5.907 mEh
delta of HF, quadratic formula: 4.619 mEh
Quadratic / full delta of HF: 1.011 (ratio)
HF energy, embedded own density: -99.982958 Eh
HF energy, independent relaxation: -99.987524 Eh
Deformation energy of cluster: 0.105 mEh
Deformation energy of HF: 0.468 mEh
Raw interaction energy: -14.234 mEh
CP interaction energy: -8.327 mEh
Raw adsorption energy: -13.661 mEh
CP adsorption energy: -7.754 mEh
Raw adsorption energy: -35.87 kJ/mol
CP adsorption energy: -20.36 kJ/mol
delta total: 15.51 kJ/mol
delta total, HF raised by 2.0 bohr: 2.88446 mEh
delta total, HF raised by 20.0 bohr: -0.00000 mEh
Same geometry, 6-31G plus diffuse shells (smallest exponent / 3)
Diffuse basis, functions in complex: 68
Diffuse basis, delta of cluster: 0.497 mEh
Diffuse basis, delta of HF: 0.677 mEh
Diffuse basis, delta total: 1.174 mEh
Diffuse basis, raw interaction energy: -8.815 mEh
Diffuse basis, CP interaction energy: -7.641 mEh
all good
```
